STRENGTH HIDDEN IN THE PHASE-FIELD LENGTH: A SILICON DIE UNDER CHANGED CONDITIONS

QUESTION

A straight bar is cut from a silicon die with its axis along [100]. Its sides are free, and it is pulled slowly with steadily growing strain. Fracture is described by a damage field d, which is 0 in intact and 1 in broken material. The energy per volume is

w = (1−d)² ψ + Gc γ,

where ψ is the elastic energy density of undamaged material at the same strain, Gc is the fracture energy per crack area and γ is the crack density. Two laws for γ are considered, with l the phase-field length:

quadratic law: γ = d²/(2l) + l|∇d|²/2
linear law: γ = (3/8)(d/l + l|∇d|²)

The elastic constants are the compiled values of Oses (2018): C11 = 165.64 GPa, C12 = 63.94 GPa and C44 = 79.51 GPa. The model uses an assumed fracture energy Gc = 3 J/m², the same for every crack direction, and an assumed length l = 1000 nm. The base case is the quadratic law.

(a) Derive the peak stress of the uniform bar for both laws, and evaluate the base case. (6 marks)
(b) Show that a fully formed crack costs Gc per area in both laws, whatever the value of l. (3 marks)
(c) Starting from the base case each time, predict the sign and size of the change in peak stress, first by reasoning and then by calculation, when
 1. l is halved;
 2. Gc is lowered by 20 percent;
 3. the linear law replaces the quadratic law at the same l;
 4. an equal tension is added along [010];
 5. the bar axis is turned from [100] to [110].
(2 marks each)
(d) The law is changed to the linear one, but the peak stress must stay at its base value. Find the new l. (2 marks)
(e) Changes 1 and 4 are made together. Does the peak stress rise or fall? (2 marks)

SOLUTION

Conventions. Strains are small, tension is positive, and stress is force per original area. "Uniform" means that strain and d do not vary along the bar, so ∇d = 0. Damage may grow but not heal. The peak stress is the maximum of this uniform response.

(a) PEAK STRESS OF THE UNIFORM BAR

For uniaxial tension ψ = Eε²/2, where E is Young's modulus along the axis and ε the axial strain. The stress is

σ = ∂w/∂ε = (1−d)² Eε.

Two abbreviations shorten the algebra: the scaled strain x = ε√(El/Gc) and the stress scale s = √(EGc/l). With them, Eε = s x.

Quadratic law. At fixed strain, w is convex in d, and its minimum follows from

∂w/∂d = −(1−d)Eε² + Gc d/l = 0.

Division by Gc/l gives d = (1−d)x², hence

1−d = 1/(1+x²), σ = s x/(1+x²)².

Here d grows with strain, so the ban on healing is respected. The slope is

dσ/dx = s(1−3x²)/(1+x²)³.

It is positive below x² = 1/3 and negative above, so the peak lies at x = 1/√3, where d = 1/4. Inserting this value gives s(1/√3)(9/16), or

(Q) σ_Q = (3/16) √(3EGc/l), at strain ε_Q = √(Gc/(3El)).

Linear law. Now

∂w/∂d = −(1−d)Eε² + 3Gc/(8l).

At d = 0 this is positive as long as x² < 3/8. Lowering the energy would then require negative d, which is excluded, so the bar stays intact and σ = s x. For x² > 3/8 the derivative vanishes at

1−d = 3/(8x²), which gives σ = 9s/(64x³).

The stress rises up to x² = 3/8 and falls beyond it. The peak is therefore at the onset of damage:

(L) σ_L = √(3EGc/(8l)), at strain ε_L = √(3Gc/(8El)).

Elastic moduli. Let axes 1, 2 and 3 be the cube axes. With axis 3 free and equal strains ε along 1 and 2, the condition σ₃ = 0 gives ε₃ = −2(C12/C11)ε. The common in-plane stress is then Mε with

M = C11 + C12 − 2C12²/C11 = 180 GPa.

A uniaxial stress σ along [100] is the sum of equal tensions σ/2 along axes 1 and 2 and an opposite pair, +σ/2 and −σ/2. The equal tensions produce equal strains, on which the opposite pair does no net work, so the energies add. The equal tensions store (σ/2)²/M. The opposite pair stores (σ/2)²/(2C′) with C′ = (C11−C12)/2. Setting the sum equal to σ²/(2E) gives

1/E = 1/(2M) + 1/(4C′), so E = 130 GPa.

Base case. Formula (Q) gives σ_Q = 0.203 GPa at a strain of 0.277 percent. Both results belong to the model, since Gc and l are assumed.

(b) ENERGY OF A FULLY FORMED CRACK

Let z be the distance along a long bar, with d = 1 at z = 0 and d → 0 far away on both sides. The broken bar carries no stress and stores no elastic energy, so the crack energy per area is Gc∫γ dz. Write d′ for the derivative with respect to z.

Quadratic law. Completing the square gives

γ = ½(d/√l − √l|d′|)² + d|d′|.

The last term integrates to at least 1/2 on each side, so ∫γ dz ≥ 1. Equality requires |d′| = d/l and a monotonic fall, which is the profile d = exp(−|z|/l).

Linear law. In the same way,

γ = (3/8)(√(d/l) − √l|d′|)² + (3/4)√d |d′|.

The integral of √d|d′| on each side is at least 2/3, so the total is again at least 2·(3/4)·(2/3) = 1. Equality holds for d = (1−|z|/(2l))² up to |z| = 2l, and d = 0 beyond.

The minimum crack energy is therefore Gc per area in both laws. The length l sets the width of the profile and drops out of its energy. In (Q) and (L) it does not drop out: there it fixes the strength.

(c) RESPONSE TO SINGLE CHANGES

Change 1: l is halved.

Reasoning. In the uniform bar the gradient term is absent, and damage costs Gc d²/(2l) per volume. A smaller l makes the same d more expensive. The bar therefore keeps more of its stiffness at a given strain, and the peak stress must rise. The length enters through Gc/l, which doubles, and the stress scale is √(E·Gc/l). The expected factor is √2.

Calculation. Formula (Q) with l/2 gives 0.287 GPa, which is 1.41 times the base value. The peak strain grows by the same factor, because E is unchanged and d = 1/4 at both peaks. By part (b), the energy of the finished crack has not changed. The added strength comes from l, with no change in fracture energy.

Change 2: Gc is lowered by 20 percent.

Reasoning. Damage becomes cheaper, so the peak stress falls. It follows the square root of Gc, which for a small change means half the relative change of Gc. The square root is concave, so a finite cut lowers the stress by somewhat more than half the cut.

Calculation. The new peak is 0.181 GPa, a fall of 10.6 percent. Lowering l by the same 20 percent would restore Gc/l and with it the peak stress. The crack energy per area would stay at its reduced value. Equal strength therefore does not imply equal fracture energy.

Change 3: the linear law replaces the quadratic law at the same l.

Reasoning. Two effects act in the same direction. First, the quadratic law has already reached d = 1/4 at its peak, so its stress is (3/4)² = 9/16 of the undamaged stress at that strain. The linear law peaks with d = 0 and has no such loss. This contributes a factor 16/9. Second, the linear law peaks at x² = 3/8, beyond the value 1/3 of the quadratic law. This contributes √(9/8). The peak stress must rise by

(16/9)√(9/8) = 4√2/3.

Calculation. Formula (L) gives 0.382 GPa, which is 1.89 times the base value. The elastic constants, Gc and l are the same in both cases, and by part (b) so is the crack energy. The whole difference comes from the damage law.

Change 4: an equal tension is added along [010].

The piece is now a plate in the (001) plane with equal strains along [100] and [010] and a free third direction. Its strength is the peak of the common in-plane stress.

Reasoning. The plate is stiffer than the bar, which might suggest a higher strength. The damage equation, however, contains the stored energy:

−2(1−d)ψ + Gc d/l = 0.

What counts is how much energy accompanies a given stress. In the undamaged bar it is σ²/(2E). In the undamaged plate two tensions do work, reduced by their mutual contraction, and the energy is σ²/M. Let ν be the lateral contraction ratio of the [100] bar. Its free sides require ν = C12/(C11+C12), which is 0.279 here. The strain of the plate is (1−ν)σ/E, so M = E/(1−ν), and the energy ratio of plate to bar is 2(1−ν). Since C12 is positive and smaller than C11, ν is below 1/2 and this ratio exceeds 1. The plate reaches the damaging energy at a lower stress, so its strength falls.

Calculation. With ψ = Mε², the scaled strain becomes x = ε√(2Ml/Gc). The damage equation again gives 1−d = 1/(1+x²), and the common stress is

σ = (1−d)² Mε = √(MGc/(2l)) · x/(1+x²)².

The peak is again at x² = 1/3, so

σ_plate = (3/16) √(3MGc/(2l)).

This is (Q) with E replaced by M/2. The value is 0.169 GPa, and the factor √(M/(2E)) = 1/√(2(1−ν)) is 0.832. The factor contains neither l nor Gc. Once l has been chosen to fit the uniaxial strength, the biaxial strength of the model is fixed as well.

Change 5: the bar axis is turned from [100] to [110].

Reasoning. The stress scale grows as √E, so the question is whether the new axis is stiffer. A uniaxial stress σ along [110] is the sum of equal tensions σ/2 along axes 1 and 2 and a shear stress σ/2 in those axes. The equal tensions are the same as for [100]. The second part is now resisted by C44 in place of C′. Here C44 = 79.51 GPa is larger than C′ = 50.9 GPa. The turned bar is stiffer, and its peak stress rises. The rise is weaker than that of E because of the square root.

Calculation. The shear stores (σ/2)²/(2C44), and cubic symmetry decouples it from the equal tensions. Hence

1/E₁₁₀ = 1/(2M) + 1/(4C44), so E₁₁₀ = 169 GPa.

Formula (Q) then gives 0.231 GPa, which is 1.14 times the base value. The peak strain moves the other way: ε_Q varies as 1/√E and drops to 0.243 percent. The turned bar carries more stress at its peak and is stretched less.

(d) NEW LAW, SAME STRENGTH

Reasoning. By change 3, the linear law is stronger at equal l. By (L), its strength falls as l grows. The length must therefore be increased. Since stress varies as 1/√l, the length must grow by the square of the stress factor, (4√2/3)² = 32/9.

Calculation. Let l′ be the new length. Equating (L) at l′ to (Q) at l gives

3EGc/(8l′) = (9/256)·3EGc/l, so l′ = 32l/9 = 3560 nm.

Formula (L) with this length returns 0.203 GPa, the base value. The crack profile of the linear law extends over 4l′ = 1.42 × 10⁴ nm, so a bar must be at least this long to contain it with the crack at its middle. A value of l carried from one law to the other without this conversion changes the strength by the factor found in change 3.

(e) TWO CHANGES TOGETHER

Reasoning. Halving l raises the peak stress and the second tension lowers it. The plate formula is a product of powers, so the two factors multiply:

√2 · √(M/(2E)) = √(M/E) = 1/√(1−ν).

Since ν is positive, this exceeds 1. The shorter length wins, and the peak stress rises.

Calculation. The plate formula with l/2 gives 0.239 GPa, which is 1.18 times the base value. To cancel the effect of the second tension without overshooting, l must be multiplied by M/(2E), which gives 693 nm.

SUMMARY OF PEAK STRESSES

Base case: 0.203 GPa
1. l halved: 0.287 GPa, rise
2. Gc lowered by 20 percent: 0.181 GPa, fall
3. Linear law at the same l: 0.382 GPa, rise
4. Equal tension added along [010]: 0.169 GPa, fall
5. Axis turned to [110]: 0.231 GPa, rise
(d) Linear law with 32l/9: 0.203 GPa, no change
(e) Changes 1 and 4 together: 0.239 GPa, rise

These results hold for uniform strain and damage, small strains, a factor (1−d)² acting on the whole elastic energy, and a fracture energy independent of direction. Under these premises l is a strength parameter: with the damage law, the elastic constants, Gc and the type of loading given, choosing l chooses the peak stress.